# The KPZ exponent identity and the exponents in one dimension

The Kardar–Parisi–Zhang (KPZ) equation describes a growing surface by its height $h(\mathbf x,t)$ above a $d$-dimensional substrate. A symmetry under tilting ties the roughness exponent $\alpha$ to the dynamic exponent $z$. In $d=1$ the stationary distribution supplies $\alpha$, and the two results together fix the growth law.

## 1. Premises

**P1. Equation of motion.** In the frame that rises with the growth speed of a flat surface,

$$\partial_t h=\nu\nabla^2h+\frac{\lambda}{2}|\nabla h|^2+\eta , \tag{1}$$

with constants $\nu>0$ and $\lambda\neq0$. The noise $\eta$ is Gaussian, with zero mean and covariance

$$\langle\eta(\mathbf x,t)\,\eta(\mathbf x',t')\rangle=2{D}\,\delta^d(\mathbf x-\mathbf x')\,\delta(t-t'). \tag{2}$$

The spatial delta function stands for a narrow function of $\mathbf x-\mathbf x'$, which provides a short-distance cutoff. Unless stated otherwise, the substrate is infinite and the start is flat, $h(\mathbf x,0)=0$. The mean height for this start is written $m(t)$.

**P2. Scaling.** There are exponents $\alpha$ and $z>0$ such that the rescaled height

$$h_b(\mathbf x,t)=b^{-\alpha}\left[h(b\mathbf x,b^zt)-m(b^zt)\right] \tag{3}$$

converges as $b\to\infty$, in distribution and in its first two moments, to a field with nonzero fluctuations. The same holds for a tilted start $h_b(\mathbf x,0)=\boldsymbol\epsilon\cdot\mathbf x$ with fixed $\boldsymbol\epsilon$. At long times the height differences approach a stationary state, in which their mean square grows as $r^{2\alpha}$ at large separation $r$.

Choosing $b\propto t^{1/z}$ in (3) shows that lateral lengths grow as $t^{1/z}$ and height fluctuations as $t^\beta$, with the growth exponent $\beta=\alpha/z$.

**P3. Nonlinear limit.** The mean growth velocity of the limiting field depends on the tilt $\boldsymbol\epsilon$.

**P4. Regularisation in one dimension.** For $d=1$, equation (1) means the continuum limit of the lattice model of section 4, with a constant velocity subtracted.

## 2. Tilt symmetry

Let $h$ solve (1). For a constant vector $\boldsymbol\epsilon$ define the tilt, or Galilean, transformation

$$h^{\epsilon}(\mathbf x,t)=h(\mathbf x+\lambda\boldsymbol\epsilon t,\,t)+\boldsymbol\epsilon\cdot\mathbf x+\frac{\lambda}{2}\epsilon^2t . \tag{4}$$

With the derivatives of $h$ taken at the shifted point, the chain rule gives

$$\partial_th^\epsilon=\partial_th+\lambda\boldsymbol\epsilon\cdot\nabla h+\frac\lambda2\epsilon^2,\qquad \nabla^2h^\epsilon=\nabla^2h,$$

$$\frac\lambda2|\nabla h^\epsilon|^2=\frac\lambda2|\nabla h|^2+\lambda\boldsymbol\epsilon\cdot\nabla h+\frac\lambda2\epsilon^2 .$$

The extra terms on the two sides of (1) cancel, so $h^\epsilon$ solves (1) with the noise $\eta(\mathbf x+\lambda\boldsymbol\epsilon t,t)$. This noise is Gaussian with covariance

$$2{D}\,\delta^d\big(\mathbf x-\mathbf x'+\lambda\boldsymbol\epsilon(t-t')\big)\,\delta(t-t').$$

The factor $\delta(t-t')$ removes the shift, and (2) is recovered. Hence $h^\epsilon$ has the statistics of a surface grown from the tilted start $\boldsymbol\epsilon\cdot\mathbf x$. The mean of $h$ is independent of position, so averaging (4) gives

$$\langle h^\epsilon(\mathbf x,t)\rangle=m(t)+\boldsymbol\epsilon\cdot\mathbf x+\frac\lambda2\epsilon^2t . \tag{5}$$

The symmetry protects $\lambda$ from renormalisation. Averaging the height over a symmetric, normalised window commutes with translations and leaves $\boldsymbol\epsilon\cdot\mathbf x$ unchanged. The coarse-grained height therefore transforms by (4) with the original $\lambda$. Suppose that it obeys an equation of the form (1) with effective coefficients $\nu'$, $\lambda'$ and $D'$. Substituting (4) into that equation leaves the remainder

$$(\lambda-\lambda')\left(\boldsymbol\epsilon\cdot\nabla h+\tfrac{1}{2}\epsilon^2\right),$$

which must vanish for every $\boldsymbol\epsilon$. Thus $\lambda'=\lambda$. The remainder contains neither $\nu'$ nor $D'$, so the symmetry places no condition on them.

## 3. The exponent identity

Under (3), the terms $\partial_th$, $\nabla^2h$ and $|\nabla h|^2$ acquire the factors $b^{\alpha-z}$, $b^{\alpha-2}$ and $b^{2\alpha-2}$. Multiply the equation by $b^{z-\alpha}$. The noise becomes $b^{z-\alpha}\eta(b\mathbf x,b^zt)$, and the delta functions in its covariance contribute $b^{-d-z}$. Apart from a spatially uniform term due to $m$, the field $h_b$ then obeys (1) and (2) with

$$\nu_b=b^{z-2}\nu,\qquad \lambda_b=b^{\alpha+z-2}\lambda,\qquad D_b=b^{z-d-2\alpha}D. \tag{6}$$

A tilt $\boldsymbol\epsilon$ of $h_b$ is a tilt $b^{\alpha-1}\boldsymbol\epsilon$ of $h$. Inserting this tilt in (5) and rescaling gives

$$\langle h_b^\epsilon(\mathbf x,t)\rangle=\boldsymbol\epsilon\cdot\mathbf x+\frac{1}{2}\,b^{\alpha+z-2}\lambda\,\epsilon^2t .$$

This average includes the fluctuations on all scales. By P2 it has a finite limit, which requires $\alpha+z\le2$. If $\alpha+z<2$, the limiting velocity is independent of tilt, contrary to P3. Therefore, in any dimension in which P1–P3 hold,

$$\boxed{\alpha+z=2},\qquad \beta=\frac{\alpha}{2-\alpha}. \tag{7}$$

The exponents of the linear equation are those that keep $\nu_b$ and $D_b$ fixed, namely $z=2$ and $\alpha=(2-d)/2$. In $d=1$ they give $\lambda_b=b^{1/2}\lambda$, which diverges. They are therefore incompatible with P2 in one dimension, however small the nonzero $\lambda$ is.

## 4. The stationary measure in one dimension

Take a ring of $N$ sites with spacing $a$ and length $L=Na$. The slopes $u_j=(h_{j+1}-h_j)/a$ satisfy $\sum_ju_j=0$. The lattice model is

$$\dot h_j=G_j+Q_j+\eta_j,$$

$$G_j=\frac{\nu}{a}(u_j-u_{j-1}),\qquad Q_j=\frac\lambda6\left(u_j^2+u_ju_{j-1}+u_{j-1}^2\right),$$

with $\langle\eta_j(t)\eta_k(t')\rangle=2(D/a)\,\delta_{jk}\,\delta(t-t')$. For a smooth profile, $G_j\to\nu\,\partial_x^2h$ and $Q_j\to\frac\lambda2(\partial_xh)^2$ as $a\to0$.

With $\partial_j=\partial/\partial h_j$, the probability density obeys the Fokker–Planck equation

$$\partial_tP=-\sum_j\partial_j\left[G_jP-\frac Da\,\partial_jP\right]-\sum_j\partial_j(Q_jP). \tag{8}$$

The drift is unchanged by a uniform shift of the heights, so the slopes form a Markov process of their own. Try for them the Gaussian

$$P\propto e^{-E},\qquad E=\frac{a}{A}\sum_j\frac{u_j^2}{2}, \tag{9}$$

with $A$ to be determined. Since $\partial_ju_j=-1/a$ and $\partial_ju_{j-1}=1/a$, we have $\partial_jE=(u_{j-1}-u_j)/A$.

**Linear part.** The square bracket in (8) equals

$$\frac1a\left(\nu-\frac DA\right)(u_j-u_{j-1})\,P .$$

It vanishes for every configuration when

$$A=\frac D\nu . \tag{10}$$

**Nonlinear part.** Write $\partial_j(Q_jP)=(\partial_jQ_j-Q_j\,\partial_jE)P$. Direct differentiation and the identity $(p-q)(p^2+pq+q^2)=p^3-q^3$ give

$$\partial_jQ_j=\frac{\lambda}{6a}(u_{j-1}-u_j),\qquad Q_j\,\partial_jE=\frac{\lambda}{6A}\left(u_{j-1}^3-u_j^3\right).$$

Each is a difference between neighbouring bonds, so each sums to zero around the ring. The Gaussian (9) with $A=D/\nu$ is thus stationary for every $\lambda$ and every $a$.

**Height differences.** Under (9) the slopes are independent Gaussian variables of variance $A/a$, conditioned on a zero sum. Their covariance is

$$\langle u_ju_k\rangle=\frac Aa\left(\delta_{jk}-\frac1N\right).$$

It gives the mean velocity $\langle Q_j\rangle=\tfrac{1}{3}\lambda A/a-\tfrac{1}{2}\lambda A/L$, whose first term is the constant subtracted in P4. Summing the covariance over $r/a$ consecutive bonds in both indices and multiplying by $a^2$ gives

$$C(r)\equiv\left\langle[h(x+r)-h(x)]^2\right\rangle=Ar\left(1-\frac rL\right),\qquad 0\le r\le L. \tag{11}$$

This contains no $a$ and so carries over to the continuum. For $L\to\infty$, the slope averaged over a length $r$ has variance $A/r$. The mean square deviation of the height from its spatial average is half the mean of $C$ over all pairs of points:

$$W_{\rm sat}^2=\frac{1}{2}\int_0^LC(r)\,\frac{dr}{L}=\frac{AL}{12}. \tag{12}$$

## 5. Exponents and amplitude in one dimension

On the infinite line (11) becomes $C(r)=Ar$, so $2\alpha=1$ by P2. The identity (7) then gives

$$\boxed{\alpha=\tfrac{1}{2},\qquad z=\tfrac{3}{2},\qquad\beta=\tfrac{1}{3}}. \tag{13}$$

With these values (6) reads $\nu_b=b^{-1/2}\nu$, $D_b=b^{-1/2}D$ and $\lambda_b=\lambda$. The limit $b\to\infty$ is therefore the limit $\nu\to0$ at fixed $A$ and $\lambda$. It exists by P2, and its parameters are $A$ and $\lambda$.

Equation (1) keeps its form under independent changes of the units of height $H$, lateral length $X$ and time $T$. The dimensions are $[A]=H^2/X$ and $[\lambda]=X^2/(HT)$. A product $A^p|\lambda|^qt^s$ is a height when

$$2p-q=1,\qquad -p+2q=0,\qquad s-q=0 .$$

The unique solution is $p=2/3$, $q=s=1/3$. Uniqueness also means that $A$, $\lambda$ and $t$ form no dimensionless combination. Finally, $h\to-h$ reverses the sign of $\lambda$ and preserves the noise statistics. At long times, in distribution,

$$\boxed{h(x,t)-m(t)\simeq\operatorname{sgn}(\lambda)\,(\Gamma t)^{1/3}\chi,\qquad\Gamma=\frac{|\lambda|A^2}{2}}. \tag{14}$$

The random variable $\chi$ has zero mean and a distribution independent of $\nu$, $D$ and $\lambda$. The factor $1/2$ in $\Gamma$ is a convention that fixes the normalisation of $\chi$. The root-mean-square fluctuation is $(\Gamma t)^{1/3}$ times the pure number $\langle\chi^2\rangle^{1/2}$, which this argument leaves undetermined.

Define the correlation length $\xi$ as the distance at which $Ar$ equals the mean square difference of two independent heights, each of variance $(\Gamma t)^{2/3}$:

$$\xi(t)=\frac{2(\Gamma t)^{2/3}}{A}=\left(2\lambda^{2}t^{2}A\right)^{1/3}. \tag{15}$$

To specify what a long time is, measure height, distance and time in the units

$$h_0=\frac{\nu}{|\lambda|},\qquad x_0=\frac{\nu^2}{\lambda^2A},\qquad t_0=\frac{x_0^2}{\nu}. \tag{16}$$

The coefficients become $\nu t_0/x_0^2=1$, $|\lambda|h_0t_0/x_0^2=1$ and $Dt_0/(h_0^2x_0)=1$. No parameter remains, so (14) is the limit $t/t_0\to\infty$ under P1–P4. It was derived on the infinite line, which for a ring means taking $L/\xi\to\infty$.

## 6. Illustration: a model CVD silicon dioxide film

Consider a model of a silicon dioxide film grown by chemical vapour deposition (CVD) on a narrow line. Its height is assumed to depend on the single coordinate $x$ along the line, with periodic ends, and to satisfy P1–P4.

The surface is assumed to advance along its normal at speed $v$, so it rises at the rate $v\sqrt{1+(\partial_xh)^2}$. The model keeps the terms through second order in the slope, $v+\frac v2(\partial_xh)^2$. Comparison with (1) gives $\lambda=v$.

The assumed parameters are $v$ = 1 nm/s, $\nu$ = 1 nm²/s, $D$ = 0.1 nm³/s and $L$ = 10000 nm. All results below belong to this model and are not material data for silicon dioxide.

Equations (10) and (14) give $A$ = 0.100 nm and $\Gamma$ = 0.00500 nm³/s. The units (16) are $h_0$ = 1 nm, $x_0$ = 10 nm and $t_0$ = 100 s. The long-time formulas (14) and (15) give the following scales.

| Growth time $t$ (s) | $t/t_0$ | Nominal thickness $vt$ (nm) | $(\Gamma t)^{1/3}$ (nm) | $\xi$ (nm) |
|---|---|---|---|---|
| 1000 | 10 | 1000 | 1.71 | 58.5 |
| 3000 | 30 | 3000 | 2.47 | 122 |
| 8000 | 80 | 8000 | 3.42 | 234 |

In every row $t$ exceeds $t_0$ and $\xi$ is less than a tenth of $L$. From the first row to the last the thickness, proportional to $t$, rises by a factor of 8, the height scale, proportional to $t^{1/3}$, by a factor of 2, and the correlation length, proportional to $t^{2/3}$, by a factor of 4.

Setting $\xi=L$ in (15) gives the saturation time scale $t_L=L^{3/2}/(2\lambda^{2}A)^{1/2}$ = 2.24 × 10⁶ s, and (12) gives the stationary width $W_{\rm sat}$ = 9.13 nm. The longest growth time in the table is less than a hundredth of $t_L$.